# Intersubband polaritons with the quadratic term: gap and stability: a numerical check

```python
"""Intersubband polaritons with the quadratic polarisation term.
Result under test:
  (w^2 - wc^2)(w^2 - wt^2) = F wp^2 wc^2,   wt^2 = w0^2 + wp^2,
with neither root w between wl = sqrt(w0^2 + (1-F) wp^2) and wt, and a lower
branch that is positive at every finite coupling.
wc: cavity frequency, w0: bare intersubband frequency, wp: plasma frequency
of the transition, F: filling factor (0..1) of the cavity by the wells.
The example uses eV and nm internally and prints meV."""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq, minimize_scalar


def edges(w0, wp, F):
    """Lower and upper edge of the polaritonic gap."""
    return np.sqrt(w0**2 + (1 - F) * wp**2), np.sqrt(w0**2 + wp**2)


def branches(wc, w0, wp, F):
    """Derived closed formula for the two polariton frequencies."""
    wl, wt = edges(w0, wp, F)
    root = np.sqrt((wc**2 - wt**2)**2 + 4 * F * wp**2 * wc**2)
    upper = np.sqrt((wc**2 + wt**2 + root) / 2)
    return wc * wl / upper, upper


def photon_weight(w, wc, wt):
    return (w**2 - wt**2) / (2 * w**2 - wc**2 - wt**2)


def hopfield_matrix(wc, w0, wp, F, quadratic=True):
    """Commutator matrix acting on the coefficients of (a, b, a+, b+)."""
    g = 1j * wp / 2 * np.sqrt(F * wc / w0)
    d = wp**2 / (2 * w0) if quadratic else 0.0
    return np.array([[wc, -g, 0, g],
                     [g, w0 + d, g, -d],
                     [0, g, -wc, -g],
                     [g, d, g, -w0 - d]])


def matrix_branches(*args):
    values = np.linalg.eigvals(hopfield_matrix(*args))
    assert np.max(np.abs(values.imag)) < 1e-6
    return np.sort(values.real)[2:]


# ---------- Tests of the diagonalisation (dimensionless, w0 = 1) ----------
wc, w0, wp, F = 1.2, 1.0, 0.9, 0.7
wl, wt = edges(w0, wp, F)
low, up = branches(wc, w0, wp, F)
assert np.allclose(matrix_branches(wc, w0, wp, F), [low, up], atol=1e-10)

# Many-body spectrum in a truncated Fock space, straight from H.
size = 28
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
one = np.eye(size)
a, b = np.kron(ladder, one), np.kron(one, ladder)
xb = b + b.T
rabi = wp / 2 * np.sqrt(F * wc / w0)
H = (wc * a.T @ a + w0 * b.T @ b + wp**2 / (4 * w0) * xb @ xb
     + 1j * rabi * (a.T - a) @ xb)
levels = eigvalsh(H, subset_by_index=[0, 3])
assert abs(levels[0] - (low + up - wc - w0) / 2) < 1e-5
assert np.allclose(levels[1:3] - levels[0], [low, up], atol=1e-5)

# Photon weights from numerical eigenvectors.
vals, vecs = np.linalg.eig(hopfield_matrix(wc, w0, wp, F))
for value, v in zip(vals.real, vecs.T):
    if value > 0:
        p = np.abs(v)**2
        norm = p[0] + p[1] - p[2] - p[3]
        assert norm > 0
        assert abs((p[0] - p[2]) / norm - photon_weight(value, wc, wt)) < 1e-9


# Bosonisation: N two-level electrons; the error must fall roughly as 1/N.
def spin_gap(N, photons=20):
    m = np.arange(N)
    raising = np.diag(np.sqrt((m + 1) * (N - m)), -1)
    x = (raising + raising.T) / np.sqrt(N)
    c = np.diag(np.sqrt(np.arange(1, photons)), 1)
    matter = w0 * np.diag(np.arange(N + 1.0)) + wp**2 / (4 * w0) * x @ x
    h = (np.kron(wc * c.T @ c, np.eye(N + 1)) + np.kron(np.eye(photons), matter)
         + rabi * np.kron(c + c.T, x))
    e = eigvalsh(h, subset_by_index=[0, 1])
    return e[1] - e[0]


spin_error = [abs(spin_gap(N) - low) for N in (24, 48)]
assert spin_error[1] < 0.65 * spin_error[0] and spin_error[1] < 0.03


# Classical layered medium: wells and barriers in series for a uniform D.
def layered(w):
    eps_well = 1 + wp**2 / (w0**2 - w**2)
    return w**2 - wc**2 * (F / eps_well + 1 - F)


assert abs(brentq(layered, 1e-3, wl) - low) < 1e-8
assert abs(brentq(layered, wt + 1e-7, 20) - up) < 1e-8

# Gap: no numerical eigenvalue inside, and both edges are approached.
for cavity in np.logspace(-2, 3, 60):
    lo, hi = matrix_branches(cavity, w0, wp, F)
    assert lo < wl and hi > wt
assert abs(matrix_branches(1e3, w0, wp, F)[0] - wl) < 1e-4
assert abs(matrix_branches(1e-2, w0, wp, F)[1] - wt) < 1e-3

# Smallest vertical splitting and its place.
best = minimize_scalar(lambda c: np.ptp(matrix_branches(c, w0, wp, F)),
                       bounds=(0.3, 3), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.fun - np.sqrt(F) * wp) < 1e-8 and abs(best.x - wl) < 1e-4

# No softening over a wide range of couplings, fillings and cavities.
for fill in (0.1, 0.5, 0.9, 1.0):
    for cavity in (0.3, 1.0, 3.0):
        for plasma in np.logspace(-1, 1.5, 20):
            lo = matrix_branches(cavity, 1.0, plasma, fill)[0]
            l_edge, t_edge = edges(1.0, plasma, fill)
            assert lo > min(1, np.sqrt(1 - fill) * cavity) - 1e-6
            assert lo > cavity * l_edge / np.hypot(cavity, t_edge) - 1e-6
            assert lo > 0
assert abs(branches(1.0, 1.0, 1e4, 0.5)[0] - np.sqrt(0.5)) < 1e-6
assert abs(branches(1.0, 1.0, 1e4, 1.0)[0] * 1e4 - 1) < 1e-6


# Minimal-coupling form: variables (Q, Pi, X, P), H = v.K.v/2.
def coulomb_eigenvalues(kappa, matter, squared_term=True):
    K = np.diag([wc**2 + kappa**2 * squared_term, 1, matter**2, 1.0])
    K[0, 3] = K[3, 0] = -kappa
    J = np.kron(np.eye(2), np.array([[0, 1], [-1, 0]]))
    return np.linalg.eigvals(J @ K)


freq = np.sort(np.abs(coulomb_eigenvalues(np.sqrt(F) * wp, wl).imag))
assert np.allclose(freq[[0, 2]], [low, up], atol=1e-9)
# Dropping the quadratic term: false thresholds that differ between forms.
for scale, unstable in ((0.99, False), (1.01, True)):
    plasma = scale * w0 / np.sqrt(F)
    growth = np.max(np.abs(np.linalg.eigvals(
        hopfield_matrix(wc, w0, plasma, F, False)).imag))
    assert (growth > 1e-3) == unstable
    plasma = scale * wc / np.sqrt(F)
    growth = np.max(np.abs(coulomb_eigenvalues(
        scale * wc, edges(w0, plasma, F)[0], False).real))
    assert (growth > 1e-3) == unstable

# ---------- Example: rough terahertz GaAs/AlGaAs regime ----------
mass, eps, height = 0.067, 13.0, 0.12       # m0, relative, eV
width, barrier, wells = 32.0, 15.0, 25      # nm, nm, count
density = 2e11 * 1e-14                      # electrons per nm^2 and well
thickness = wells * (width + barrier)
h2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2
hbar_c = const.hbar * const.c / const.e * 1e9                   # eV nm
e_eps = const.e / (const.epsilon_0 * eps) * 1e9                 # V nm
step = 0.05


def solve_wells(centres, half_box, count):
    n = int(round(2 * half_box / step))
    z = (np.arange(n) - (n - 1) / 2) * step
    inside = np.zeros(n, bool)
    for centre in centres:
        inside |= np.abs(z - centre) < width / 2
    diagonal = 2 * h2m / step**2 + np.where(inside, 0, height)
    energy, phi = eigh_tridiagonal(diagonal, np.full(n - 1, -h2m / step**2),
                                   select="i", select_range=(0, count - 1))
    return z, inside, energy, phi / np.sqrt(step)


z, inside, E, phi = solve_wells([0], 46, 4)
p1, p2 = phi[:, 0], phi[:, 1]


def matching(energy, parity):
    k, kap = np.sqrt(energy / h2m), np.sqrt((height - energy) / h2m)
    s, c = np.sin(k * width / 2), np.cos(k * width / 2)
    return k * s - kap * c if parity == 0 else k * c + kap * s


box = h2m * (np.pi / width)**2
assert abs(brentq(matching, 1e-8, box, args=(0,)) / E[0] - 1) < 1e-3
assert abs(brentq(matching, box, 4 * box, args=(1,)) / E[1] - 1) < 1e-3

E0 = E[1] - E[0]
z12 = np.sum(p1 * z * p2) * step
f12 = E0 * z12**2 / h2m
f14 = (E[3] - E[0]) * (np.sum(p1 * z * phi[:, 3]) * step)**2 / h2m
profile = cumulative_trapezoid(p1 * p2, dx=step, initial=0)
assert abs(np.sum(profile) * step + z12) < 1e-3 * abs(z12)
length = z12**2 / (np.sum(profile**2) * step)
EP = const.hbar / const.e * np.sqrt(
    f12 * const.e**2 * density * 1e18
    / (const.epsilon_0 * eps * mass * const.m_e * length * 1e-9))
# Plasma energy again, from the direct Coulomb integral of the two states.
pair = p1 * p2
coulomb = -0.5 * step**2 * pair @ np.abs(z[:, None] - z[None, :]) @ pair
assert abs(2 * E0 * e_eps * density * coulomb / EP**2 - 1) < 1e-3
fill = wells * length / thickness
assert 0 < fill < 1
EL, ET = edges(E0, EP, fill)

# ---------- Sizes of neglected effects ----------
donors = inside / width
slope = cumulative_trapezoid(e_eps * density * (donors - p1**2), dx=step,
                             initial=0)
bending = cumulative_trapezoid(slope, dx=step, initial=0)
hartree = np.sum(bending * (p2**2 - p1**2)) * step
# Dynamic response of local exchange: lowers the squared matter frequency by
# exchange_sq. The static exchange potential, which raises the transition, is
# not included.
exchange_sq = (2 * E0 * e_eps / (4 * np.pi) / 3 * (3 / np.pi)**(1 / 3)
               * density**(1 / 3) * np.sum(p2**2 * np.abs(p1)**(2 / 3)) * step)
assert EL**2 - exchange_sq > 0


def phonon_edge(share):
    """Gap edge with a lattice-dispersive permittivity (rough values)."""
    w = E0
    for _ in range(200):
        eps_w = 11 * (0.036**2 - w**2) / (0.033**2 - w**2)
        w = np.sqrt(E0**2 + share * EP**2 * eps / eps_w)
    return w


states = 1 / (2 * np.pi * h2m)              # per eV and nm^2, with spin


def polarisation(T):
    kT = const.k * T / const.e

    def filled(mu, level):
        return states * kT * np.logaddexp(0, (mu - level) / kT)
    mu = brentq(lambda m: filled(m, 0) + filled(m, E0) - density, -1, 1)
    return (filled(mu, 0) - filled(mu, E0)) / density


fermi = density / states
assert fermi < E0
n_limit = states * E0
double = solve_wells([-(width + barrier) / 2, (width + barrier) / 2], 70, 4)[2]
miniband = 2 * (double[3] - double[2])
q = EL * np.sqrt(eps) / hbar_c
doppler = 2 * h2m * q * np.sqrt(2 * np.pi * density)
skin = np.sqrt(2 / (const.mu_0 * 4e7 * EL * const.e / const.hbar)) * 1e9

# ---------- Printed numbers ----------
meV = 1e3
print(f"mass {mass} m0, permittivity {eps}, barrier height {height} eV")
print(f"well {width} nm, barrier {barrier} nm, wells {wells}")
print(f"density per well {density*1e14:.2e} cm^-2")
print(f"cavity thickness {thickness:.0f} nm")
print(f"subband energies E1 {E[0]*meV:.2f}, E2 {E[1]*meV:.2f} meV")
print(f"bare transition energy {E0*meV:.2f} meV")
print(f"dipole length |z12| {abs(z12):.2f} nm")
print(f"oscillator strength f12 {f12:.3f}")
print(f"effective length L_eff {length:.2f} nm")
print(f"plasma energy {EP*meV:.2f} meV")
print(f"filling factor F {fill:.3f}")
print(f"gap lower edge {EL*meV:.2f} meV")
print(f"gap upper edge {ET*meV:.2f} meV")
print(f"gap width {(ET-EL)*meV:.2f} meV")
print(f"gap width {(ET-EL)*const.e/const.h/1e12:.3f} THz")
print(f"smallest splitting {np.sqrt(fill)*EP*meV:.2f} meV")
print(f"half splitting / lower edge {np.sqrt(fill)*EP/2/EL:.3f}")
print(f"half-wave patch width there {np.pi/q/1e3:.2f} um")
print("cavity, lower, upper (meV), photon weight of lower:")
for cavity in (0.005, 0.010, EL, 0.020, 0.025):
    lo, hi = branches(cavity, E0, EP, fill)
    print(f"  {cavity*meV:.2f} {lo*meV:.2f} {hi*meV:.2f} "
          f"{photon_weight(lo, cavity, ET):.3f}")
print("cavity 15 meV: plasma factor, lower at F, lower at F=1 (meV):")
for factor in (1, 3, 10, 100):
    print(f"  {factor} {branches(0.015, E0, factor*EP, fill)[0]*meV:.3f} "
          f"{branches(0.015, E0, factor*EP, 1.0)[0]*meV:.3f}")
print(f"  limit at F {np.sqrt(1-fill)*15:.3f} meV, at F=1 zero")
print(f"false softening density, no P^2 term "
      f"{density*1e14*E0**2/(fill*EP**2):.2e} cm^-2")
print(f"second subband fills above {n_limit*1e14:.2e} cm^-2")
print(f"plasma energy at that density {EP*np.sqrt(n_limit/density)*meV:.2f} meV")
print(f"Fermi energy {fermi*meV:.2f} meV")
print(f"Hartree shift of transition {hartree*meV:.2f} meV")
print(f"dynamic exchange / plasma term (squares) {exchange_sq/EP**2:.3f}")
print(f"edges with dynamic exchange only, no static part {np.sqrt(EL**2-exchange_sq)*meV:.2f}, "
      f"{np.sqrt(ET**2-exchange_sq)*meV:.2f} meV")
print(f"edges with phonon permittivity {phonon_edge(1-fill)*meV:.2f}, "
      f"{phonon_edge(1)*meV:.2f} meV")
print(f"nonparabolic shift, barriers ignored (gap 1.5 eV) {-(E[1]**2-E[0]**2)/1.5*meV:.2f} meV")
print(f"miniband width of subband 2 {miniband*meV:.3f} meV")
print(f"population difference / density, two subbands only: 10 K {polarisation(10):.3f}, "
      f"77 K {polarisation(77):.3f}, 300 K {polarisation(300):.3f}")
print(f"oscillator strength f14 {f14:.4f}")
print(f"Doppler spread hbar q vF {doppler*meV:.3f} meV")
print(f"higher cavity modes (q L/pi)^2 {(q*thickness/np.pi)**2:.4f}")
print(f"skin depth / thickness (4e7 S/m) {skin/thickness:.3f}")
print(f"spin-model error N=24 {spin_error[0]:.5f}, N=48 {spin_error[1]:.5f} w0")
print("OK")
```

It prints:

```
mass 0.067 m0, permittivity 13.0, barrier height 0.12 eV
well 32.0 nm, barrier 15.0 nm, wells 25
density per well 2.00e+11 cm^-2
cavity thickness 1175 nm
subband energies E1 4.24, E2 16.88 meV
bare transition energy 12.64 meV
dipole length |z12| 6.58 nm
oscillator strength f12 0.964
effective length L_eff 21.15 nm
plasma energy 12.01 meV
filling factor F 0.450
gap lower edge 15.47 meV
gap upper edge 17.44 meV
gap width 1.97 meV
gap width 0.477 THz
smallest splitting 8.06 meV
half splitting / lower edge 0.260
half-wave patch width there 11.11 um
cavity, lower, upper (meV), photon weight of lower:
  5.00 4.39 17.60 0.980
  10.00 8.49 18.23 0.892
  15.47 11.96 20.01 0.626
  20.00 13.56 22.81 0.358
  25.00 14.39 26.87 0.189
cavity 15 meV: plasma factor, lower at F, lower at F=1 (meV):
  1 11.722 8.949
  3 11.239 4.652
  10 11.136 1.558
  100 11.125 0.158
  limit at F 11.125 meV, at F=1 zero
false softening density, no P^2 term 4.92e+11 cm^-2
second subband fills above 3.54e+11 cm^-2
plasma energy at that density 15.98 meV
Fermi energy 7.15 meV
Hartree shift of transition -1.03 meV
dynamic exchange / plasma term (squares) 0.232
edges with dynamic exchange only, no static part 14.35, 16.46 meV
edges with phonon permittivity 15.34, 17.18 meV
nonparabolic shift, barriers ignored (gap 1.5 eV) -0.18 meV
miniband width of subband 2 0.025 meV
population difference / density, two subbands only: 10 K 1.000, 77 K 0.643, 300 K 0.225
oscillator strength f14 0.0309
Doppler spread hbar q vF 0.036 meV
higher cavity modes (q L/pi)^2 0.0112
skin depth / thickness (4e7 S/m) 0.035
spin-model error N=24 0.00420, N=48 0.00209 w0
OK
```
